# Radius of convergence of the helium 1/Z series and the critical charge: verification in Python

```python
# Two-electron atom, H = Z^2 (H0 + lam/r12), lam = 1/Z, E(lam) = sum E_n lam^n (scaled units:
# energy Z^2 hartree, length bohr/Z).  lam_c = 1/Zc solves E = -1/2; s = <1/r12> at lam_c.
# Under test: (i) Zc = 0.911028 and the state there is normalisable, r1*psi ~ sqrt(r)K1(sqrt(8qr)),
# q = lam_c-1; (ii) beyond lam_c a resonance eps - i*Gam/2, Gam = g(lam-1)/(exp(2 pi eta)-1),
# eta = (lam-1)/sqrt(2 eps), and E_n = -(1/2pi) int Gam lam^(-n-1) dlam;
# (iii) ln(-E_n) = n ln Z* - a n^(1/3) - (5/6) ln n + c0 + sum_{k<=K} c_k n^(-k/3), with Z* = Zc,
# a = 3 (A/2)^(2/3) lam_c^(-1/3), A = 2 pi q / sqrt(2 s); Z* is fitted from the E_n alone.
# Basis: Laguerre functions of x = r1-r2+r12, y = -r1+r2+r12, z = r1+r2-r12.
# Wave-function corrections psi_n up to NH give E_n up to NMAX = 2 NH by Wigner's 2n+1 rule.
import numpy as np
import scipy.sparse as sp
from scipy.linalg import cholesky_banded, cho_solve_banded
from scipy.linalg.lapack import zgbtrf, zgbtrs
from scipy.special import eval_laguerre, k1
from scipy.integrate import quad
from scipy.constants import physical_constants
EV = physical_constants['Hartree energy in eV'][0]
NH = 300
NMAX = 2*NH

def lin(a, b, c):
    return {e: v for e, v in zip([(1, 0, 0), (0, 1, 0), (0, 0, 1)], (a, b, c)) if v}
def mul(c, *fs):
    res = {(0, 0, 0): float(c)}
    for f in fs:
        new = {}
        for e1, v1 in res.items():
            for e2, v2 in f.items():
                e = tuple(np.add(e1, e2).tolist())
                new[e] = new.get(e, 0.0) + v1*v2
        res = new
    return res
def add(*ps):
    res = {}
    for p in ps:
        for e, v in p.items():
            res[e] = res.get(e, 0.0) + v
    return res
x, y, z = lin(1, 0, 0), lin(0, 1, 0), lin(0, 0, 1)
xy, xz, yz, tot = lin(1, 1, 0), lin(1, 0, 1), lin(0, 1, 1), lin(1, 1, 1)
Gxx = add(mul(2, yz, x, tot), mul(2, xz, x, z))
Gyy = add(mul(2, xz, y, tot), mul(2, yz, y, z))
Gzz = add(mul(2, yz, y, z), mul(2, xz, x, z))
Gyz, Gxz, W = mul(-2, yz, y, z), mul(-2, xz, x, z), mul(1, xy, xz, yz)
M3 = ('M', 'M', 'M')
FORMS = {'T': [(Gxx, ('DD', 'M', 'M')), (Gyy, ('M', 'DD', 'M')), (Gzz, ('M', 'M', 'DD')),
               (Gyz, ('M', 'DT', 'D')), (Gyz, ('M', 'D', 'DT')),
               (Gxz, ('DT', 'M', 'D')), (Gxz, ('D', 'M', 'DT'))],
         'U': [(add(mul(-2, yz, xy), mul(-2, xz, xy)), M3)], 'V': [(mul(2, xz, yz), M3)],
         'S': [(W, M3)], 'R': [(mul(1, W, lin(0.25, 0.25, 0.5)), M3)]}   # R = (r1+r2)/2

# kinetic form in perimetric coordinates against Cartesian finite differences
def trial(a, b, c): return np.exp(-1.1*a - 0.7*b + 0.2*c)*(1 + a*c)
def cart(v): return trial(np.linalg.norm(v[:3]), np.linalg.norm(v[3:]), np.linalg.norm(v[:3]-v[3:]))
def peri(u): return trial((u[0]+u[2])/2, (u[1]+u[2])/2, (u[0]+u[1])/2)
def grad(f, v, d=1e-5): return np.array([(f(v+d*e)-f(v-d*e))/(2*d) for e in np.eye(len(v))])
def pval(p, u): return sum(v*np.prod(u**np.array(e)) for e, v in p.items())
rng = np.random.default_rng(1)
for _ in range(5):
    v = rng.normal(size=6)
    a, b, c = np.linalg.norm(v[:3]), np.linalg.norm(v[3:]), np.linalg.norm(v[:3]-v[3:])
    u = np.array([a-b+c, -a+b+c, a+b-c]); p, q, r = grad(peri, u)
    form = (pval(Gxx, u)*p*p + pval(Gyy, u)*q*q + pval(Gzz, u)*r*r
            + 2*pval(Gyz, u)*q*r + 2*pval(Gxz, u)*p*r)
    assert abs(form/(0.5*np.sum(grad(cart, v)**2)*8*a*b*c) - 1) < 1e-6

def one_d(n, h):
    k = np.arange(n+4.0); off = k[1:]
    X = np.diag(2*k+1) - np.diag(off, 1) - np.diag(off, -1)
    Q = -0.5*np.eye(n+4) + np.diag(off/2, -1) - np.diag(off/2, 1)
    m = {('M', p): h**p*np.linalg.matrix_power(X, p) for p in range(4)}
    m.update({('D', 1): Q, ('D', 2): h*X@Q, ('DT', 1): Q.T, ('DT', 2): (h*X@Q).T,
              ('DD', 1): (np.diag(k+0.5) - X/4)/h, ('DD', 2): Q.T@Q})
    return {key: sp.csr_matrix(val[:n, :n]) for key, val in m.items()}

class Basis:
    def __init__(self, nx, h, L, hz=2/3):
        self.h, self.hz, self.nx = h, hz, nx
        mx, mz = one_d(nx, h), one_d(L+1, hz)
        pr = np.array([(i, j) for i in range(nx) for j in range(min(i, L)+1)])
        i, j = pr.T; n = np.arange(len(pr)); f = np.where(i == j, 0.5, 0.5**0.5)
        P = sp.csr_matrix((np.r_[f, f], (np.r_[i*nx+j, j*nx+i], np.r_[n, n])), shape=(nx*nx, len(pr)))
        wrow, rows = sp.diags(np.where(i == j, 1.0, 2**0.5)), i*(L+1)+j
        I, J, K = np.repeat(i, L+1), np.repeat(j, L+1), np.tile(np.arange(L+1), len(pr))
        keep = np.nonzero(J+K <= L)[0]
        self.I, self.J, self.K, self.f = I[keep], J[keep], K[keep], np.repeat(f, L+1)[keep]
        mats = {}
        for name, terms in FORMS.items():
            groups = {}
            for poly, kd in terms:
                for e, cf in poly.items():
                    t = cf*sp.kron(mx[kd[0], e[0]], mx[kd[1], e[1]][:L+1], format='csr')
                    key = (kd[2], e[2])
                    groups[key] = groups[key] + t if key in groups else t
            parts = [sp.kron(wrow@g[rows]@P, mz[key], format='csr') for key, g in groups.items()]
            mats[name] = sum(parts[1:], parts[0])[keep][:, keep]
        self.d = mats['S'].diagonal()**-0.5; D = sp.diags(self.d)
        self.T, self.U, self.V, self.S, self.R = [(D@mats[k]@D).tocsr() for k in 'TUVSR']
        assert abs(self.T - self.T.T).max() < 1e-11*abs(self.T).max()
        self.H0, self.N = (self.T + self.U).tocsr(), len(keep)
        c = (abs(self.T)+abs(self.U)+abs(self.V)+abs(self.S)).tocoo()
        self.b = int(np.max(c.row - c.col))
    def band(self, A):
        c = sp.tril(A).tocoo(); c.sum_duplicates()
        ab = np.zeros((self.b+1, self.N), order='F'); ab[c.row-c.col, c.col] = c.data
        return ab
    def inverse_iteration(self, A, B, its):
        ch = cholesky_banded(self.band(A), lower=True)
        c = np.zeros(self.N); c[0] = 1
        for _ in range(its):
            c = cho_solve_banded((ch, True), B@c, check_finite=False)
            c /= np.sqrt(c@(self.S@c))
        return c
    def energy(self, lam, shift):
        H = self.H0 + lam*self.V
        c = self.inverse_iteration(H - shift*self.S, self.S, 14)
        return c@(H@c), c
    def critical(self):
        A = self.H0 + 0.5*self.S
        c = self.inverse_iteration(A + 1.1*self.V, self.V, 10)
        return -(c@(A@c))/(c@(self.V@c)), c
    def series(self):
        Er = np.zeros(NH+1); psi = np.zeros((NH+1, self.N))
        Er[0], psi[0] = self.energy(0.0, -1.02)
        ab = self.band(self.H0 - Er[0]*self.S); ab[1:, 0] = 0; ab[0, 0] = 1
        ch = cholesky_banded(ab, lower=True); Vc, Sc = self.V@psi[0], self.S@psi[0]
        for n in range(1, NH+1):
            Er[n] = Vc@psi[n-1]
            rhs = self.S@(Er[n:0:-1].copy()@psi[:n]) - self.V@psi[n-1]; rhs[0] = 0
            w = cho_solve_banded((ch, True), rhs, check_finite=False)
            psi[n] = w - psi[0]*(Sc@w)
        G, Vm = psi@(self.S@psi.T), psi@(self.V@psi.T)
        kl = np.add.outer(np.arange(NH+1), np.arange(NH+1))
        E = np.zeros(NMAX+1); E[:2] = Er[:2]
        for m in range(2, NMAX+1):   # Wigner 2n+1 rule
            n = m//2; top = n if m % 2 else n-1
            E[m] = Vm[top, n] - np.sum(E[m-kl[1:n+1, 1:top+1]]*G[1:n+1, 1:top+1])
        dev = np.max(np.abs(E[:NH+1]/Er - 1)); assert dev < 1e-6
        return E, dev
    def value(self, c, r1, r2, r12):
        k = np.arange(self.nx); phi = lambda t: eval_laguerre(k, t)*np.exp(-t/2)
        px, py, pz = phi((r1-r2+r12)/self.h), phi((r2-r1+r12)/self.h), phi((r1+r2-r12)/self.hz)
        return np.sum(c*self.d*self.f*(px[self.I]*py[self.J] + px[self.J]*py[self.I])*pz[self.K])
    def resonance(self, lam, theta, guess, c):
        H = self.T*np.exp(-2j*theta) + (self.U + lam*self.V)*np.exp(-1j*theta)
        A = (H - guess*self.S).tocoo(); A.sum_duplicates(); b = self.b
        ab = np.zeros((3*b+1, self.N), complex, order='F'); ab[2*b+A.row-A.col, A.col] = A.data
        lu, piv, info = zgbtrf(ab, b, b, overwrite_ab=1); assert info == 0
        e = guess
        for _ in range(9):
            c = zgbtrs(lu, b, b, (self.S@c).astype(complex).reshape(-1, 1), piv)[0].ravel()
            c = c/np.linalg.norm(c); old, e = e, (c@(H@c))/(c@(self.S@c))
        assert abs(e - old) < 1e-10
        return e, c

def fit(E, K, lo, hi):
    n = np.arange(float(lo), hi+1); cols = lambda m: np.array([m] + [m**((1-k)/3) for k in range(K+2)]).T
    sc = cols(n).max(axis=0)
    cf = np.linalg.lstsq(cols(n)/sc, np.log(-E[lo:hi+1]) + 5/6*np.log(n), rcond=None)[0]/sc
    return np.exp(cf[0]), -cf[1], lambda m: cols(m)@cf - 5/6*np.log(m)
def lagrange(ts, vs, t):
    return sum(v*np.prod([(t-s)/(u-s) for s in ts if s != u]) for u, v in zip(ts, vs))

main, ctrl = Basis(80, 2.2, 13), Basis(68, 2.4, 11)
print(f"basis sizes: main {main.N}, control {ctrl.N}")
(E, dev), (Ec, _) = main.series(), ctrl.series(); nn = np.arange(NMAX+1.0)
assert abs(E[0]+1) < 1e-10 and abs(E[1]-5/8) < 1e-7 and np.all(E[20:] < 0)
for n in (0, 1, 2, 3, 4, 10, 20, 50, 100, 200, 300, 600):
    print(f"E_{n} = {E[n]:.7e} (scaled)")
print(f"last n with E_n > 0: {np.nonzero(E > 0)[0].max()}")
print(f"Wigner rule vs recursion, n <= {NH}: max relative deviation {dev:.1e}")
print(f"relative basis change of E_600 = {Ec[-1]/E[-1]-1:.1e}"); assert abs(Ec[-1]/E[-1]-1) < 1e-3
for name, Z in (("He", 2.0), ("H-", 1.0)):
    ser = np.sum(E*Z**-nn); direct = main.energy(1/Z, ser-0.005)[0]; ion = -Z*Z*(direct+0.5)
    print(f"{name}: series {Z*Z*ser:.8f}, direct {Z*Z*direct:.8f} hartree")
    print(f"{name}: ionisation energy {ion:.8f} hartree = {ion*EV:.4f} eV")
    assert abs(ser-direct) < 1e-10

(lc, c), (lcc, cc) = main.critical(), ctrl.critical()
Zc, s, sc, q = 1/lc, c@(main.V@c), cc@(ctrl.V@cc), lc-1
print(f"lam_c = {lc:.8f}, Zc = {Zc:.8f}, control Zc = {1/lcc:.8f}")
print(f"total energy at Zc = {-Zc**2/2:.7f} hartree = {-Zc**2/2*EV:.4f} eV")
assert abs(Zc-0.911028) < 1e-6 and abs(lc-lcc) < 3e-6
rm, rc = c@(main.R@c), cc@(ctrl.R@cc)
print(f"s = <1/r12> = {s:.7f} (scaled) = dI/dZ in hartree; control {sc:.7f}")
print(f"<r> = {rm:.5f} scaled (control {rc:.5f}) = {rm/Zc:.5f} bohr")
assert abs(rm/rc-1) < 3e-4
uw = [r*main.value(c, r, 1.0, np.hypot(r, 1.0)) for r in (20.0, 40.0)]
uk = [np.sqrt(r)*k1(np.sqrt(8*q*r)) for r in (20.0, 40.0)]
print(f"q = {q:.6f}, sqrt(8q) = {np.sqrt(8*q):.5f}")
print(f"u(40)/u(20): wave function {uw[1]/uw[0]:.5f}, Bessel law {uk[1]/uk[0]:.5f}")
assert abs(uw[1]/uw[0]*uk[0]/uk[1]-1) < 0.02

A = 2*np.pi*q/np.sqrt(2*s); a_pred = 3*(A/2)**(2/3)*lc**(-1/3)
print(f"A = {A:.5f}, predicted a = {a_pred:.5f}")
print("saddle t0 at n = 100, 200, 300, 600: " + ", ".join(f"{(A*lc/(2*n))**(2/3):.5f}" for n in (100, 200, 300, 600)))
err = []
for n in (1e5, 1e8):   # saddle-point law against quadrature
    t0 = (A*lc/(2*n))**(2/3)
    f = lambda u: np.exp(-A/np.sqrt(t0*u) - (n+1)*np.log1p(t0*u/lc) + a_pred*n**(1/3))
    err.append(t0*quad(f, 0.2, 4, points=[0.8, 1, 1.2], limit=300)[0]/np.sqrt(2*np.pi*t0**2.5/(0.75*A)) - 1)
print(f"saddle-law error at n = 1e5, 1e8: {err[0]:.2e}, {err[1]:.2e}")
assert abs(err[1]) < 2e-3 and 7 < err[0]/err[1] < 13

ts, ws, lng, gam, vec = [0.0], [sc+0j], [], [], cc
for t in (0.01, 0.02, 0.035, 0.06):   # complex scaling, control basis
    e, vec = ctrl.resonance(lcc+t, 0.3, -0.5 + t*lagrange(ts, ws, t), vec)
    eps, G = e.real+0.5, -2*e.imag; eta = (lcc+t-1)/np.sqrt(2*eps); assert G > 0
    if t == 0.02:
        G2 = -2*ctrl.resonance(lcc+t, 0.4, e+1e-4, vec)[0].imag; assert abs(G2/G-1) < 0.01
    ts.append(t); ws.append((e+0.5)/t); gam.append(G)
    lng.append(np.log(G*np.expm1(2*np.pi*eta)/(lcc+t-1)))
    print(f"t = {t}: eps = {eps:.6f}, Gam = {G:.4e}, eta = {eta:.4f}, g = {np.exp(lng[-1]):.3f}")
print(f"Gam(t = 0.02) at rotation 0.4 rad instead of 0.3 rad = {G2:.4e}")
assert gam[-1]/gam[0] > 20 and max(lng)-min(lng) < np.log(3)
def width(t):
    eta = (lcc+t-1)/np.sqrt(2*t*lagrange(ts, np.real(ws), t))
    return np.exp(lagrange(ts[1:], lng, t))*(lcc+t-1)/np.expm1(2*np.pi*eta)
for n in (200, 300, 600):
    disp = -quad(lambda t: width(t)*(1+t/lcc)**(-n-1), 1e-4, 0.08, epsabs=0, epsrel=1e-8,
                 points=[0.01, 0.02])[0]/(2*np.pi*lcc**(n+1))
    print(f"E_{n}: dispersion integral {disp:.4e}, perturbation theory {E[n]:.4e}")
    assert abs(disp/E[n]-1) < 0.03

ds = {}
for n in (100, 200, 300, 600):
    ds[n] = n*E[n]/E[n-1] - (n-1)*E[n-1]/E[n-2]
    print(f"n = {n}: ratio {E[n]/E[n-1]:.6f}, Domb-Sykes {ds[n]:.6f}")
lead = Zc*(1 - a_pred*300**(-2/3)/3 - 5/1800)
print(f"leading-order ratio law at n = 300: {lead:.6f}")
assert ds[100] < ds[200] < ds[300] < Zc-2e-3 and abs(lead - E[300]/E[299]) < 3e-3
assert ds[300] < ds[600] < Zc-1e-3
low = {K: fit(E, K, 100, 300)[0] for K in (2, 3, 4)}
print("window 100-300, K = 2, 3, 4: Z* = " + ", ".join(f"{v:.6f}" for v in low.values()))
fits = {K: fit(E, K, 200, 600) for K in (2, 3, 4)}
for K, ft in fits.items():
    print(f"window 200-600, K = {K}: Z* = {ft[0]:.6f}, R = {1/ft[0]:.6f}, a = {ft[1]:.4f}")
Zs, a_fit, model = fits[3]; spread = max(abs(ft[0]-Zs) for ft in fits.values())
Zs_ctrl = fit(Ec, 3, 200, 600)[0]
print(f"control basis, K = 3: Z* = {Zs_ctrl:.6f}")
print(f"K = 3: Z* - Zc = {Zs-Zc:.1e} (window 100-300: {low[3]-Zc:.1e}), spread over K = {spread:.1e}")
assert abs(Zs-Zc) < 2e-4 and spread < 3e-4 and abs(Zs_ctrl-Zs) < 5e-5
assert abs(a_fit/a_pred-1) < 0.1
# for K = 2 and 3, |Z* - Zc| must at least halve when the window moves to higher order
assert abs(Zs-Zc) < 0.5*abs(low[3]-Zc) and abs(fits[2][0]-Zc) < 0.5*abs(low[2]-Zc)
m = np.arange(NMAX+1.0, 20000); tail = -np.exp(model(m) + m*np.log(lc))
sumE, sumD = np.sum(E*lc**nn), np.sum(nn*E*lc**(nn-1))
print(f"series at lam_c: partial {sumE:.10f}, tail {tail.sum():.2e}, total {sumE+tail.sum():.10f}")
print(f"slope at lam_c: partial {sumD:.7f}, tail {np.sum(m*tail)/lc:.2e}, total {sumD+np.sum(m*tail)/lc:.7f}")
assert sumE > -0.5 and abs(sumE+tail.sum()+0.5) < 1e-8 and abs(sumD+np.sum(m*tail)/lc-s) < 5e-6
print("OK")
```

Running it gives:

```
basis sizes: main 7945, control 5018
E_0 = -1.0000000e+00 (scaled)
E_1 = 6.2500000e-01 (scaled)
E_2 = -1.5766630e-01 (scaled)
E_3 = 8.6986622e-03 (scaled)
E_4 = -8.8823402e-04 (scaled)
E_10 = -1.1617902e-04 (scaled)
E_20 = -7.6861645e-06 (scaled)
E_50 = -3.6533612e-08 (scaled)
E_100 = -3.9775350e-11 (scaled)
E_200 = -3.0128309e-16 (scaled)
E_300 = -5.2223086e-21 (scaled)
E_600 = -1.4325354e-34 (scaled)
last n with E_n > 0: 3
Wigner rule vs recursion, n <= 300: max relative deviation 1.2e-12
relative basis change of E_600 = 2.9e-05
He: series -2.90372435, direct -2.90372435 hartree
He: ionisation energy 0.90372435 hartree = 24.5916 eV
H-: series -0.52775101, direct -0.52775101 hartree
H-: ionisation energy 0.02775101 hartree = 0.7551 eV
lam_c = 1.09766083, Zc = 0.91102823, control Zc = 0.91102826
total energy at Zc = -0.4149862 hartree = -11.2924 eV
s = <1/r12> = 0.2451891 (scaled) = dI/dZ in hartree; control 0.2451890
<r> = 3.77800 scaled (control 3.77801) = 4.14697 bohr
q = 0.097661, sqrt(8q) = 0.88390
u(40)/u(20): wave function 0.22618, Bessel law 0.22602
A = 0.87626, predicted a = 1.67765
saddle t0 at n = 100, 200, 300, 600: 0.02849, 0.01795, 0.01370, 0.00863
saddle-law error at n = 1e5, 1e8: 8.77e-03, 8.72e-04
t = 0.01: eps = 0.002348, Gam = 4.6658e-05, eta = 1.5710, g = 8.390
t = 0.02: eps = 0.004541, Gam = 4.2895e-04, eta = 1.2346, g = 8.524
t = 0.035: eps = 0.007785, Gam = 1.6274e-03, eta = 1.0631, g = 9.756
t = 0.06: eps = 0.013286, Gam = 4.6926e-03, eta = 0.9672, g = 12.939
Gam(t = 0.02) at rotation 0.4 rad instead of 0.3 rad = 4.2896e-04
E_200: dispersion integral -3.0136e-16, perturbation theory -3.0128e-16
E_300: dispersion integral -5.2223e-21, perturbation theory -5.2223e-21
E_600: dispersion integral -1.4216e-34, perturbation theory -1.4325e-34
n = 100: ratio 0.881200, Domb-Sykes 0.905027
n = 200: ratio 0.893612, Domb-Sykes 0.906718
n = 300: ratio 0.898125, Domb-Sykes 0.907502
n = 600: ratio 0.903133, Domb-Sykes 0.908607
leading-order ratio law at n = 300: 0.897129
window 100-300, K = 2, 3, 4: Z* = 0.910328, 0.910650, 0.910941
window 200-600, K = 2: Z* = 0.910758, R = 1.097986, a = 1.5417
window 200-600, K = 3: Z* = 0.911027, R = 1.097663, a = 1.7655
window 200-600, K = 4: Z* = 0.911185, R = 1.097473, a = 1.9491
control basis, K = 3: Z* = 0.911027
K = 3: Z* - Zc = -1.7e-06 (window 100-300: -3.8e-04), spread over K = 2.7e-04
series at lam_c: partial -0.4999999642, tail -3.58e-08, total -0.5000000000
slope at lam_c: partial 0.2452136, tail -2.45e-05, total 0.2451891
OK
```
